**Counterdiffusion in an open pore: square-root-mass law against equimolar flux**

The program examines the law N1/N2 = −√(m2/m1) for precursor 1 and carrier 2, where N is flux and m is molecular mass, in a pore with diffuse walls and equal end pressures. It solves a linear kinetic model in a circular tube without assuming the flux ratio. It asserts that the Knudsen coefficients are recovered within 0.5%, that the law holds for equal stress-relaxation paths at three ratios of path to pore radius, and that it fails by more than 2% in a control case with unequal paths. For W(CO)6 and N2 at 340 K and 10 Torr, the law predicts |N2/N1| = 3.54, and the kinetic values lie between about 3.2 and 3.6 at the four pore radii computed, from 0.05 to 50 µm, with rough molecular diameters. A separate boundary-value calculation leaves both fluxes and the pressure profile free, and asserts that equal end pressures give a uniform pressure and the integrated flux formula. With the end compositions held fixed and zero net flux, the output shows a pressure excess of 171 mTorr on the precursor side. In closed vessels the compositions change, and the flux is equimolar only momentarily. The program also asserts the effect of partly specular walls in the free-molecular limit, and prints estimates of surface diffusion, thermal transpiration and the free-molecular aperture resistance, which is less than half of the full end effect in that limit.

## Numerical check

```python
# RESULT UNDER TEST: in an open pore at uniform pressure with diffuse walls,
# N1/N2 = -sqrt(m2/m1), not -1.  It is exact for free-molecular flow and for
# equal stress-relaxation paths; otherwise its error is computed here.
# Symbols: 1 = precursor W(CO)6, 2 = carrier N2; N = flux, m = molecular mass,
# n = number density, x = mole fraction, p = pressure, R, L = pore radius, length,
# D12 = mutual diffusion coefficient, DK = Knudsen diffusion coefficients,
# nu = stress-relaxation rates, v = sqrt(2kT/m), path = v/nu,
# friction = rates of momentum exchange between species, f = diffuse wall fraction.
# The tube solver follows straight flights through rings of the cross-section.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import fsolve, brentq

# ---------- inputs (rough typical process values, SI units) ----------
T = 340.0
torr = sc.torr
p0 = 10.0 * torr
R0, L = 5e-6, 1e-3
x_left = 0.05
molar = np.array([183.84 + 6 * (12.011 + 15.999), 2 * 14.007])  # g/mol
m = molar * 1e-3 / sc.N_A
diam = np.array([0.75e-9, 0.37e-9])      # rough hard-sphere diameters
kT = sc.k * T
n0 = p0 / kT
v = np.sqrt(2 * kT / m)
graham = np.sqrt(m[0] / m[1])            # predicted |N2/N1|


def gas_properties(x1, mass, d):
    """First-order hard-sphere kinetic theory of a binary mixture."""
    x = np.array([x1, 1 - x1])
    mu = mass.prod() / mass.sum()
    d12 = d.mean()
    diff = 3 / (8 * n0 * d12**2) * np.sqrt(kT / (2 * np.pi * mu))
    eta = 5 / (16 * d**2) * np.sqrt(mass * kT / np.pi)
    eta12 = 5 / (16 * d12**2) * np.sqrt(2 * mu * kT / np.pi)
    c = 2 * x.prod() / eta12 * mass.prod() / mass.sum()**2
    H = np.diag(x**2 / eta + c * (5 / 3 + mass[::-1] / mass))
    H[0, 1] = H[1, 0] = -c * (5 / 3 - 1)
    y = np.linalg.solve(H, x)            # species i carries viscosity x_i*y_i
    friction = x[::-1] * kT / (mass * diff)
    return x, diff, p0 / y, friction, x @ y, eta


# identical molecules must give the pure-gas viscosity at any composition
same = gas_properties(0.3, np.array([m[1], m[1]]), np.array([diam[1]] * 2))
assert abs(same[4] / same[5][0] - 1) < 1e-10

# survival integral: int_0^inf c exp(-c^2-z/c) dc, tabulated in sqrt(z)
log_c = np.arange(-18, 2.2, 0.05)
speed = np.exp(log_c)
root_z = np.linspace(0, np.sqrt(150), 3000)
table = (speed**2 * np.exp(-speed**2 - root_z[:, None]**2 / speed)).sum(1) * 0.05
spline = CubicSpline(root_z, table)


def survival(z):
    return spline(np.sqrt(np.clip(z, 0, 150)))


def flight_matrix(thickness, f, rings):
    """Velocity in each ring due to the last scattering in every ring."""
    angles = 96
    edge = np.sin(np.pi / 2 * np.linspace(0, 1, rings + 1))
    g, w = np.polynomial.legendre.leggauss(3)
    r = np.sqrt(edge[:-1, None]**2 + np.diff(edge**2)[:, None] * (g + 1) / 2)
    theta = (np.arange(angles) + 0.5) * np.pi / angles
    start = r[:, :, None] * np.cos(theta)
    impact2 = (r[:, :, None] * np.sin(theta))**2
    half_chord = np.sqrt(1 - impact2)
    cross = np.sqrt(np.maximum(edge**2 - impact2[..., None], 0))
    bounces = 0 if f == 1 else int(np.ceil(np.log(1e-8) / np.log(1 - f)))
    matrix = np.zeros((rings, rings))
    for k in range(bounces + 1):
        ahead, behind = cross, -cross
        if k == 0:
            ahead = np.maximum(ahead, start[..., None])
            behind = np.maximum(behind, start[..., None])
        shift = (2 * k * half_chord - start)[..., None]
        a = survival(thickness * (ahead + shift))
        b = survival(thickness * (behind + shift))
        part = (a[..., :-1] - a[..., 1:] + b[..., 1:] - b[..., :-1]).mean(2)
        matrix += (1 - f)**k * 2 * np.einsum('p,ipj->ij', w / 2, part)
    return matrix, np.diff(edge**2)


def tube(R, x, nu, friction, grad_n, f=(1.0, 1.0), rings=30):
    """Kinetic fluxes and wall drags per volume for given density gradients."""
    dens = n0 * x
    force = kT * np.asarray(grad_n) / (m * dens)
    K = []
    for i in range(2):
        K_i, area = flight_matrix(R * nu[i] / v[i], f[i], rings)
        K.append(K_i)
    A = np.eye(2 * rings)
    rhs = np.zeros(2 * rings)
    for i in range(2):
        j = 1 - i
        si, sj = slice(i*rings, (i+1)*rings), slice(j*rings, (j+1)*rings)
        q = friction[i] / nu[i]
        A[si, si] -= K[i] * (1 - q)
        A[si, sj] -= K[i] * q
        rhs[si] = -K[i].sum(1) * force[i] / nu[i]
    u = np.linalg.solve(A, rhs).reshape(2, rings)
    flux = dens * (u @ area)
    drag = np.zeros(2)
    for i in range(2):                   # valid for fully diffuse walls
        q = friction[i] / nu[i]
        source = (1 - q) * u[i] + q * u[1 - i] - force[i] / nu[i]
        escape = 1 - K[i].sum(1)
        drag[i] = dens[i] * m[i] * nu[i] * np.sum(area * source * escape)
    return flux, drag


x, D12, nu, friction, eta_mix, _ = gas_properties(x_left / 2, m, diam)
path = v / nu
DK = 2 * R0 / 3 * np.sqrt(8 * kT / (np.pi * m))
opposed = np.array([-1.0, 1.0]) * n0 * x_left / L

# ---------- free-molecular flow reproduces the Knudsen coefficient ----------
thin = v / R0 * 1e-4
free, _ = tube(R0, x, thin, np.zeros(2), opposed)
assert np.allclose(-free / opposed, DK, rtol=0.005)

# ---------- equal paths: flux law holds at every pore size ----------
for knudsen in (0.1, 1.0, 10.0):
    N, _ = tube(R0, x, v / (knudsen * R0), friction, opposed)
    assert abs(-N[1] / N[0] / graham - 1) < 1e-7

# ---------- actual mixture: size of the deviation ----------
radii = np.array([0.05, 0.5, 5.0, 50.0]) * 1e-6
ratios = []
for R in radii:
    N, _ = tube(R, x, nu, friction, opposed)
    ratios.append(-N[1] / N[0])
ratios = np.array(ratios)
assert abs(ratios[0] / graham - 1) < 0.01
assert np.max(abs(ratios / graham - 1)) < 0.2
N, _ = tube(50e-6, x, nu * np.array([1, 0.25]), friction, opposed)
ratio_unequal = -N[1] / N[0]
assert abs(ratio_unequal / graham - 1) > 0.02     # equal paths do matter

# ---------- momentum balance and drag law at the example radius ----------
N_kin, drag = tube(R0, x, nu, friction, opposed)
N_fine, _ = tube(R0, x, nu, friction, opposed, rings=50)
assert np.allclose(N_kin, N_fine, rtol=0.01)      # ring discretization
balance = drag.sum() / abs(drag[0])
assert abs(balance) < 0.02
drag_factor = drag / (kT * N_kin / DK)
assert np.all(abs(drag_factor - 1) < 0.25)
alpha = 1 - graham
D_eff = 1 / (1 / DK[0] + (1 - alpha * x[0]) / D12)
D_kin = -N_kin[0] / opposed[0]
assert abs(D_eff / D_kin - 1) < 0.2

# ---------- unequal wall accommodation ----------
f_test = 0.8
N, _ = tube(R0, x, thin, np.zeros(2), opposed, f=(1.0, f_test))
assert abs(-N[1] / N[0] / (graham * (2 - f_test) / f_test) - 1) < 0.01
f_carrier = 0.9
N, _ = tube(R0, x, nu, friction, opposed, f=(1.0, f_carrier))
ratio_wall = -N[1] / N[0]

# ---------- finite pore: pressure and both fluxes left free ----------
permeability = R0**2 / 8


def slopes(z, P, flux):
    p = P.sum()
    y = P / p
    dp = -kT * np.sum(flux / DK) / (1 + p*permeability/eta_mix*np.sum(y/DK))
    viscous = -p / kT * permeability / eta_mix * dp
    mutual = (y[1] * flux[0] - y[0] * flux[1]) * p / (D12 * p0)
    return -kT * ((flux - y*viscous) / DK + np.array([mutual, -mutual]))


scale = n0 * x_left * D12 / L
P_left = p0 * np.array([x_left, 1 - x_left])


def profile(flux):
    return solve_ivp(slopes, (0, L), P_left, args=(flux,), rtol=1e-10,
                     atol=1e-8, t_eval=np.linspace(0, L, 41)).y


def end_error(s):
    return (profile(scale * s)[:, -1] - np.array([0, p0])) / (x_left * p0)


solution, _, status, message = fsolve(end_error, [0.5, -0.5], full_output=True)
assert np.max(abs(end_error(solution))) < 1e-6, message
N_open = scale * solution
P_open = profile(N_open).sum(0)
assert abs(-N_open[1] / N_open[0] / graham - 1) < 1e-5
assert np.max(abs(P_open / p0 - 1)) < 1e-6
beta = D12 / DK[0]
N_log = n0*D12/(alpha*L) * np.log((1 + beta) / (1 - alpha*x_left + beta))
assert abs(N_log / N_open[0] - 1) < 1e-5
N_equimolar = n0 * D12 * x_left / (L * (1 + beta))

# ---------- end compositions held: equimolar flux needs a pressure difference ----------
pair = np.array([1.0, -1.0])
s_closed = brentq(lambda s: profile(scale * s * pair)[0, -1] / p0, 0.01, 3)
P_closed = profile(scale * s_closed * pair).sum(0)
dp_closed = P_closed[0] - P_closed[-1]
assert dp_closed > 0
N_press, _ = tube(R0, x, nu, friction, -x * n0 * x_left / L)
s = -N_kin.sum() / N_press.sum()
slope_kin = s / (1 + s * x[0])
local = slopes(0, p0 * x, scale * pair)
slope_model = local.sum() / local[0]
assert slope_kin > 0 and abs(slope_model / slope_kin - 1) < 0.35

# ---------- neglected effects, with rough surface parameters ----------
D_surface, coverage_density = 1e-10, 0.2e18       # m2/s, molecules/m2
surface_share = 2 * D_surface * coverage_density / (R0 * L) / N_open[0]
transpiration = p0 / (2 * T)                       # upper estimate per kelvin
end_share = 8 * R0 / (3 * L)                       # free-molecular aperture term; full end effect is about 3%

mmol = 1e3 / sc.N_A
print(f"Temperature: {T:.0f} K; pressure: {p0/torr:.1f} Torr")
print(f"Pore radius: {R0*1e6:.1f} um; length: {L*1e3:.1f} mm")
print(f"Precursor mole fraction, left: {x_left:.3f}; right: 0")
print(f"Mean mole fraction used in kinetic solver: {x[0]:.3f}")
print(f"Molar mass W(CO)6: {molar[0]:.2f} g/mol; N2: {molar[1]:.3f} g/mol")
print(f"Rough diameters: {diam[0]*1e9:.2f} and {diam[1]*1e9:.2f} nm")
print(f"Total number density: {n0:.4e} m^-3")
print(f"Mutual diffusion coefficient D12: {D12*1e4:.3f} cm2/s")
print(f"Knudsen coefficient W(CO)6: {DK[0]*1e4:.3f} cm2/s")
print(f"Knudsen coefficient N2: {DK[1]*1e4:.3f} cm2/s")
print(f"Mixture viscosity: {eta_mix*1e6:.2f} uPa s")
print(f"Relaxation path W(CO)6: {path[0]*1e6:.2f} um")
print(f"Relaxation path N2: {path[1]*1e6:.2f} um")
print(f"Square-root-mass prediction |N2/N1|: {graham:.4f}")
for R, ratio in zip(radii, ratios):
    print(f"Kinetic |N2/N1|, R={R*1e6:.2f} um: {ratio:.4f}; "
          f"deviation {100*(ratio/graham-1):.2f} %")
print(f"Control, R=50 um, N2 path x4, |N2/N1|: {ratio_unequal:.4f}")
print(f"Net wall drag / precursor drag: {balance:.2e}")
print(f"Drag/(kT N/DK), W(CO)6: {drag_factor[0]:.4f}; N2: {drag_factor[1]:.4f}")
print(f"Local precursor coefficient, formula: {D_eff*1e4:.3f} cm2/s")
print(f"Local precursor coefficient, kinetic: {D_kin*1e4:.3f} cm2/s")
print(f"alpha: {alpha:.4f}; beta: {beta:.4f}")
print(f"Open-pore W(CO)6 flux: {N_open[0]*mmol:.4f} mmol/(m2 s)")
print(f"Open-pore N2 flux: {N_open[1]*mmol:.4f} mmol/(m2 s)")
print(f"Open-pore net flux: {N_open.sum()*mmol:.4f} mmol/(m2 s)")
print(f"W(CO)6 flux if wrongly equimolar: {N_equimolar*mmol:.4f} mmol/(m2 s)")
print(f"Zero-net-flux W(CO)6 flux: {scale*s_closed*mmol:.4f} mmol/(m2 s)")
print(f"Zero-net-flux pressure excess, left: {dp_closed/torr*1e3:.1f} mTorr")
print(f"Zero-net-flux dp/dp1, interpolation: {slope_model:.4f}")
print(f"Zero-net-flux dp/dp1, kinetic: {slope_kin:.4f}")
print(f"|N2/N1| if N2 diffuse fraction is {f_carrier:.1f}: {ratio_wall:.4f}")
print(f"Rough surface diffusion coefficient: {D_surface*1e4:.1e} cm2/s")
print(f"Rough adsorbed density difference: {coverage_density*1e-18:.2f} nm^-2")
print(f"Surface flux / gas precursor flux: {surface_share:.2e}")
print(f"Thermal transpiration upper estimate: {transpiration/torr*1e3:.1f} mTorr/K")
print(f"Aperture resistance / long-tube resistance: {100*end_share:.2f} %")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature: 340 K; pressure: 10.0 Torr
Pore radius: 5.0 um; length: 1.0 mm
Precursor mole fraction, left: 0.050; right: 0
Mean mole fraction used in kinetic solver: 0.025
Molar mass W(CO)6: 351.90 g/mol; N2: 28.014 g/mol
Rough diameters: 0.75 and 0.37 nm
Total number density: 2.8401e+23 m^-3
Mutual diffusion coefficient D12: 5.544 cm2/s
Knudsen coefficient W(CO)6: 4.768 cm2/s
Knudsen coefficient N2: 16.897 cm2/s
Mixture viscosity: 19.03 uPa s
Relaxation path W(CO)6: 4.92 um
Relaxation path N2: 6.13 um
Square-root-mass prediction |N2/N1|: 3.5442
Kinetic |N2/N1|, R=0.05 um: 3.5538; deviation 0.27 %
Kinetic |N2/N1|, R=0.50 um: 3.5657; deviation 0.61 %
Kinetic |N2/N1|, R=5.00 um: 3.4698; deviation -2.10 %
Kinetic |N2/N1|, R=50.00 um: 3.2052; deviation -9.57 %
Control, R=50 um, N2 path x4, |N2/N1|: 2.1922
Net wall drag / precursor drag: -2.45e-07
Drag/(kT N/DK), W(CO)6: 1.0634; N2: 1.0862
Local precursor coefficient, formula: 2.490 cm2/s
Local precursor coefficient, kinetic: 2.412 cm2/s
alpha: -2.5442; beta: 1.1629
Open-pore W(CO)6 flux: 5.8734 mmol/(m2 s)
Open-pore N2 flux: -20.8166 mmol/(m2 s)
Open-pore net flux: -14.9432 mmol/(m2 s)
W(CO)6 flux if wrongly equimolar: 6.0444 mmol/(m2 s)
Zero-net-flux W(CO)6 flux: 6.0922 mmol/(m2 s)
Zero-net-flux pressure excess, left: 171.1 mTorr
Zero-net-flux dp/dp1, interpolation: 0.3405
Zero-net-flux dp/dp1, kinetic: 0.3821
|N2/N1| if N2 diffuse fraction is 0.9: 4.0019
Rough surface diffusion coefficient: 1.0e-06 cm2/s
Rough adsorbed density difference: 0.20 nm^-2
Surface flux / gas precursor flux: 2.26e-06
Thermal transpiration upper estimate: 14.7 mTorr/K
Aperture resistance / long-tube resistance: 1.33 %
ALL CHECKS PASSED
```
